\section*{Chemical Potential at the Subband Edge in a GaAs Quantum Well}

\section*{Problem}

Electrons in a GaAs quantum well move freely in the plane of the layer and occupy one subband. The subband is parabolic with in-plane mass $m=0.067\,m_0$, where $m_0$ is the free-electron mass. Each in-plane wave vector holds two electrons, one per spin. The sheet density is $n=10^{12}\,\mathrm{cm^{-2}}$ and does not change with temperature. Energies, including the chemical potential $\mu$, are measured from the subband edge, and the electrons are treated as independent.

\begin{enumerate}
\item Find $\mu$ as a function of temperature $T$.
\item Show that $\mu$ falls steadily and reaches the subband edge once, near 598 K.
\item Decide whether Boltzmann statistics would have given the same temperature.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Count plane waves in a large periodic square. How does the number of states below energy $E$ grow with $E$?
\item In the integral for the density, take $y=e^{-(E-\mu)/kT}$ as the new variable, where $k$ is the Boltzmann constant.
\item Express the density through the Fermi energy $E_F$, the value of $\mu$ at $T=0$. Then set $\mu=0$.
\item For the steady fall, differentiate $\mu(T)$ and write the result as a sum of two terms of the same sign.
\end{enumerate}

\section*{Solution}

\subsection*{Density of states}

In a periodic square of side $L$ the allowed wave vectors form a grid of spacing $2\pi/L$, so each occupies an area $(2\pi/L)^2$. The states with energy below $E=\hbar^2k_\parallel^2/2m$ fill a disc of radius $k_\parallel$. With two spins their number is
\begin{equation}
N(E)=2\,\frac{\pi k_\parallel^2}{(2\pi/L)^2}=\frac{L^2k_\parallel^2}{2\pi}
=L^2\,\frac{mE}{\pi\hbar^2},
\end{equation}
where the last step uses $k_\parallel^2=2mE/\hbar^2$. Dividing by $L^2$ and differentiating with respect to $E$ gives the density of states per area,
\begin{equation}
g=\frac{m}{\pi\hbar^2}\quad (E>0),\qquad g=0\quad (E<0).
\end{equation}
It is constant above the edge. At $T=0$ all states up to $E_F$ are full, so $n=gE_F$ and
\begin{equation}
E_F=\frac{\pi\hbar^2n}{m}.
\end{equation}

\subsection*{Chemical potential}

At temperature $T$ each state is occupied with the Fermi probability:
\begin{equation}
n=g\int_0^\infty\frac{dE}{e^{(E-\mu)/kT}+1}.
\end{equation}
With $y=e^{-(E-\mu)/kT}$ the integrand becomes $1/(1/y+1)=y/(1+y)$, and $dE=-kT\,dy/y$. The limits $E=0$ and $E=\infty$ become $y=e^{\mu/kT}$ and $y=0$. The minus sign reverses the limits, so
\begin{equation}
n=gkT\int_0^{e^{\mu/kT}}\frac{dy}{1+y}
=gkT\ln\!\left(1+e^{\mu/kT}\right).
\label{density}
\end{equation}
Since $n=gE_F$, division by $gkT$ gives $E_F/kT=\ln(1+e^{\mu/kT})$. Exponentiating, subtracting 1 and taking the logarithm yields
\begin{equation}
\mu=kT\ln\!\left(e^{E_F/kT}-1\right).
\label{mu}
\end{equation}

To see why $\mu$ must fall, use $\ln(1+e^a)=a+\ln(1+e^{-a})$ in Eq.~(\ref{density}):
\begin{equation}
n=g\mu+gkT\ln\!\left(1+e^{-\mu/kT}\right).
\end{equation}
For $\mu>0$ the first term is the density of a sharply filled band. Heating moves electrons from below $\mu$ to above it. If the constant density of states continued below $E=0$, gains and losses would balance. Because the band stops at its edge, some of the losses are missing, and the second term is the resulting surplus. To keep $n$ fixed, $\mu$ must go down.

\subsection*{The crossing}

At $\mu=0$, Eq.~(\ref{mu}) requires $e^{E_F/kT}-1=1$, so $E_F/kT=\ln2$. The crossing temperature is
\begin{equation}
T_0=\frac{E_F}{k\ln2}=\frac{\pi\hbar^2n}{mk\ln2}.
\label{T0}
\end{equation}
It is proportional to the density and inversely proportional to the mass.

For the given mass $\hbar^2/m=1.1373\ \mathrm{eV\,nm^2}$. Hence
\begin{align}
g&=\frac{1}{\pi\times1.1373}\ \mathrm{eV^{-1}nm^{-2}}
=2.799\times10^{13}\ \mathrm{eV^{-1}cm^{-2}},\\
E_F&=\frac{10^{12}}{2.799\times10^{13}}\ \mathrm{eV}=35.73\ \mathrm{meV},\\
T_0&=\frac{35.73\ \mathrm{meV}}{0.086173\ \mathrm{meV/K}\times0.6931}
=598.2\ \mathrm{K}.
\end{align}
This is $325\,^\circ$C. A direct sum of Fermi factors over the plane waves of a periodic square of side 400 nm, with $\mu=0$ and the temperature adjusted until the density is $n$, uses neither $g$ nor the integral. It also gives 598.18 K.

\subsection*{A steady fall, hence one crossing}

Let $x=E_F/kT$, so that $dx/dT=-x/T$. The product rule applied to $\mu=kT\ln(e^x-1)$ gives
\begin{equation}
\frac{d\mu}{dT}=k\left[\ln(e^x-1)-\frac{x\,e^x}{e^x-1}\right].
\end{equation}
Now write $\ln(e^x-1)=x+\ln(1-e^{-x})$ and $e^x/(e^x-1)=1+1/(e^x-1)$. The two terms $x$ cancel:
\begin{equation}
\frac{d\mu}{dT}=k\left[\ln(1-e^{-x})-\frac{x}{e^x-1}\right]<0 .
\end{equation}
The logarithm is negative because $0<1-e^{-x}<1$, and the fraction is positive. Thus $\mu$ falls at every $T>0$ and cannot return to zero after crossing it. At the crossing $x=\ln2$, so the bracket equals $-\ln2-\ln2$ and
\begin{equation}
\left.\frac{d\mu}{dT}\right|_{T_0}=-2k\ln2=-0.1195\ \mathrm{meV/K}.
\end{equation}
Equation~(\ref{mu}) gives these values:
\begin{center}
\begin{tabular}{lrrrrrr}
$T$ (K) & 77 & 300 & 400 & 500 & 700 & 800\\
$\mu$ (meV) & 35.70 & 28.26 & 20.63 & 11.03 & $-12.85$ & $-26.67$
\end{tabular}
\end{center}

Nothing abrupt happens at $T_0$. The state at the edge has occupation $1/(e^0+1)=1/2$ there; below $T_0$ it is more than half full, above $T_0$ less. The crossing lies within a gradual passage from a degenerate to a dilute gas.

\subsection*{Two limits, and Boltzmann statistics}

When $kT\ll E_F$, the expansion $\ln(1-e^{-x})\approx-e^{-x}$ gives
\begin{equation}
\mu\approx E_F-kT\,e^{-E_F/kT}.
\end{equation}
The departure from $E_F$ is exponentially small, which is why $\mu$ has hardly moved at 77 K.

When $kT\gg E_F$, $e^x-1\approx x$ and
\begin{equation}
\mu\approx kT\ln\frac{E_F}{kT}.
\end{equation}
The next term is $+E_F/2$, so the error stays near 18 meV and is small only in comparison with $kT$. The approximation is the Boltzmann result, since replacing the Fermi factor by $e^{-(E-\mu)/kT}$ gives $n=gkT\,e^{\mu/kT}$. It would place the crossing at $kT=E_F$, or 414.6 K, which is too low by the factor $\ln2$. At $\mu=0$ the Boltzmann factor $e^{-E/kT}$ exceeds the Fermi occupation $1/(e^{E/kT}+1)$ at every energy, so it reaches the density $n$ at a lower temperature. A half-filled edge state is not a dilute gas, and the answer to the third question is no.

\section*{Variation 1: one spin direction}

\emph{Suppose that each wave vector holds one electron instead of two, with $n$ and $m$ unchanged. Where is the crossing?}

The factor 2 in the state count disappears, so $g$ is halved. To hold the same density, $E_F=n/g$ doubles to 71.46 meV. The steps from the Fermi integral to $kT_0=E_F/\ln2$ do not depend on the value of $g$, so $T_0$ doubles as well, to 1196 K. The figure of 598 K therefore rests on counting both spins.

\section*{Variation 2: a well with higher levels}

\emph{The well is 10 nm wide, with barriers 250 meV high and 20 nm thick on each side. The same mass is used throughout, and the outer walls are hard. How far does the crossing move at the same total density?}

Every level $E_i$ carries its own subband with the same $g$. With $\mu$ at the lowest edge $E_1$, Eq.~(\ref{density}) applies to each subband with $\mu$ replaced by $E_1-E_i$:
\begin{equation}
n=gkT\sum_i\ln\!\left(1+e^{-(E_i-E_1)/kT}\right).
\label{many}
\end{equation}
The term $i=1$ is $\ln2$. Solving the Schr\"odinger equation for this well gives $E_1=32.8$ meV above the well bottom and $E_2-E_1=93.1$ meV. At 598 K, $kT=51.55$ meV, and the second subband would hold, relative to $n$,
\begin{equation}
\frac{\ln(1+e^{-93.1/51.55})}{\ln2}=\frac{0.152}{0.693}=0.219 .
\end{equation}
All higher levels together, including those that extend through the barriers, would hold $0.291\,n$. The states would thus contain $1.291\,n$ if $\mu$ were still at $E_1$, so $\mu$ must already lie below it. Equation~(\ref{many}) with all levels is satisfied at 503 K, about 95 K below the one-subband value. Thicker barriers add more levels and lower the crossing further.

\section*{The model beside a real well}

The numbers resemble those of a modulation-doped GaAs/AlGaAs well, in which donors in the barriers supply the electrons. A density of $10^{12}\,\mathrm{cm^{-2}}$ is towards the high end for such wells, and 598 K is far above their usual temperature of use. At 300 K the one-subband model puts $\mu$ 28 meV above the edge. The assumption that fails most clearly near 598 K is that of a single subband: the higher levels of Variation 2 are populated, and the levels of the L valleys probably hold even more electrons. The estimates below use rough typical parameters, and each effect is taken at fixed total density.

\emph{Band bending.} The well charge sends half its field to each side, so in the spacer between well and donors $F=en/2\varepsilon=0.070$ MV/cm for a relative permittivity of 12.9. With half the donors in a sheet 10 nm from each side of the well, the barrier edge drops by 70 meV across the spacer. Levels computed in this bent potential, with the well charge spread uniformly, lower the crossing from 503 K to 475 K. Here the potential was held fixed; making it self-consistent with the electron distribution shifts the crossing by about 2 K, to 477 K.

\emph{Nonparabolicity.} The mass grows with energy. A two-band estimate multiplies $g$ by $1+2\alpha(E_1+E)$, with $\alpha=(1-0.067)^2/(1.3\ \mathrm{eV})=0.67\ \mathrm{eV^{-1}}$ for a rough gap of 1.3 eV. Averaging over the Fermi occupation at $\mu=0$, with $\int_0^\infty u\,du/(e^u+1)=\pi^2/12$, gives the density relative to $n$ at 598 K:
\begin{equation}
1+2\alpha E_1+2\alpha kT\,\frac{\pi^2}{12\ln2}=1+0.044+0.082=1.126 .
\end{equation}
Added to the one-subband model by itself, this moves the crossing to 535 K.

\emph{L valleys.} Four valleys of in-plane mass $0.31\,m_0$, with one subband each, are placed 280 meV above the $\Gamma$ subband edge. Their large density of states partly offsets the small thermal factor. At 598 K with $\mu=0$ they would hold $0.117\,n$, and by themselves they move the crossing to 555 K. This understates the effect. The L well is only a few tens of meV deep, so closely spaced L levels extend through the barriers; counted over the 50 nm structure of Variation 2 with GaAs masses throughout, the ladder starting at 280 meV holds about $0.45\,n$ and gives a crossing near 520 K. The $\Gamma$--L separation also shrinks on heating, to roughly 250 meV between the lowest levels, which gives about $0.9\,n$ and a crossing near 490 K. The X valleys of the barriers add roughly another $0.2\,n$ at 598 K.

These effects all add states within thermal reach, so at fixed band-edge mass all lower the crossing. One neglected effect works the other way: $0.067\,m_0$ is the low-temperature mass, and the mass falls as the gap shrinks on heating. A $k\cdot p$ estimate gives between $0.055\,m_0$ and $0.063\,m_0$ at 598 K, depending on how much of the gap change is taken to act on the mass, and by itself this raises the one-subband crossing to between about 640 K and 790 K. Nonparabolicity and the L valleys would bring the bent-band estimate below 475 K; their combined shift was not calculated. Thermally generated holes are negligible: they number about $10^2\,\mathrm{cm^{-2}}$ at 598 K. A rough mobility of $2500\,\mathrm{cm^2/Vs}$ implies a collision broadening of about 7 meV, against $kT=52$ meV; the resulting shift of the crossing depends on the shape of the broadened band edge and was not calculated. Interactions that shift the whole subband rigidly move $\mu$ and the edge together and leave $T_0$ unchanged; interaction effects on the shape of the subband are left out.

For independent electrons with negligible broadening, Eq.~(\ref{T0}) is therefore a good guide when two conditions hold: the mass used is the in-plane mass at the subband edge at the temperature $T_0$ itself and changes little over the occupied energies, and all other levels, those of the L and X valleys in well and barriers included, lie high enough to hold only a small fraction of the electrons at $T_0$. Since $T_0\propto n$, a lower density in the same well helps: the crossing moves to a lower temperature, where the higher levels are less populated. At $5\times10^{11}\,\mathrm{cm^{-2}}$ the levels of Variation 2 move the crossing only from 299 K to 289 K.

\section*{Table of computed values}
\begin{verbatim}
mass: 0.067 m0
sheet density: 1.0e+12 cm^-2
Boltzmann constant: 0.086173 meV/K
hbar^2/m: 1.1373 eV nm^2
density of states g: 2.7988e+13 eV^-1 cm^-2
g from counting states: 2.7979e+13 eV^-1 cm^-2
Fermi energy at T=0: 35.730 meV
Fermi temperature EF/k: 414.62 K
crossing T0, formula: 598.18 K
crossing T0, state sum: 598.18 K
T0 in Celsius: 325.0 C
kT0: 51.547 meV
mu at 77 K, formula: 35.699 meV; state sum: 35.699 meV
mu at 300 K, formula: 28.256 meV; state sum: 28.256 meV
mu at 400 K, formula: 20.632 meV; state sum: 20.632 meV
mu at 500 K, formula: 11.025 meV; state sum: 11.025 meV
mu at 700 K, formula: -12.847 meV; state sum: -12.847 meV
mu at 800 K, formula: -26.674 meV; state sum: -26.674 meV
slope dmu/dT at T0: -0.1195 meV/K
crossing with Boltzmann statistics: 414.62 K
crossing if only one spin: 1196.4 K
well width: 10 nm
barrier height: 250 meV
barrier thickness each side: 20 nm
spacer: 10 nm; relative permittivity: 12.9
flat bands, E1: 32.8 meV
flat bands, E2-E1: 93.1 meV
flat, second subband at T0, mu=E1: 21.9 % of n
flat, all higher at T0, mu=E1: 29.1 % of n
flat bands, crossing: 503 K
spacer field: 0.0701 MV/cm
energy drop across spacer: 70.1 meV
bent bands, E2-E1: 86.8 meV
bent, all higher at T0, mu=E1: 47.8 % of n
bent bands, crossing: 475 K
rough gap: 1.3 eV; alpha: 0.670 eV^-1
nonparabolic density at T0, mu=E1: 1.126 n
nonparabolic band alone, crossing: 535 K
L valleys: 4, mass 0.31 m0, 280 meV above edge
L electrons at T0, mu=E1: 11.7 % of n
L valleys alone, crossing: 555 K
hole mass: 0.5 m0; holes at T0: 1.2e+02 cm^-2
rough mobility at T0: 2500 cm2/Vs
collision broadening hbar/tau: 6.9 meV
\end{verbatim}
